\section*{Question: bevel angle of a wet-etched window with an implant-damaged surface layer}

A silicon nitride film is implanted with boron over its whole area, which leaves a thin damaged layer at the surface. An inert mask with a straight edge is then placed on top, and the window is etched in hot phosphoric acid. I model the damaged layer as etching at speed $v_s$ and the undamaged nitride below it as etching isotropically at a lower speed $v_b$. The acid therefore runs sideways under the mask through the damaged layer and attacks the film from above as it goes.

I want the angle $\theta$ between the window wall and the film surface. If I let each column of film etch straight down from the moment it is uncovered, the depth at distance $x$ from the mask edge is $v_b(t-x/v_s)$, and the slope is $\tan\theta=v_b/v_s$. A colleague writes $\sin\theta=v_b/v_s$ instead. Which relation follows from isotropic etching, is the whole wall flat, and what does the finite thickness of the damaged layer change?

\section*{Answer}

The sine relation follows. Isotropic etching also advances along slanted lines, and these reach a point under the mask sooner than the vertical line does. The derivation below finds the earliest time at which each point of the film is removed; the wall at time $t$ is the set of points whose removal time is $t$.

\subsection*{Premises and conventions}

The mask edge is straight and long, so the problem is two-dimensional. Let $x$ run along the surface, with the window at $x<0$ and the masked region at $x>0$. Let $z$ run into the undamaged film, with $z=0$ at its upper boundary. The angle $\theta$ is the acute angle between the wall and the plane $z=0$. The premises are:

\begin{enumerate}
\item The undamaged film is homogeneous and isotropic. Acid that arrives at a point at time $\tau$ has, by time $t$, removed all film within the distance $v_b(t-\tau)$ of that point.
\item The damaged layer is uniform, etches isotropically at $v_s>v_b$, and is first taken in the limit of zero thickness.
\item Acid fills every opened space without delay, and both speeds are constant in time.
\item The mask does not etch, and it stays in place.
\end{enumerate}

Etching starts at $t=0$. In the limit of zero thickness the film surface in the window is uncovered at once, while a surface point under the mask is uncovered when the front in the damaged layer passes it. The uncovering time of the surface point $(s,0)$ is therefore
\begin{equation}
T_0(s)=\begin{cases}0, & s\le 0,\\[2pt] s/v_s, & s>0.\end{cases}
\end{equation}

This expression needs a check: could acid tunnel through the undamaged film and reach a surface point before the layer front does? For two different surface points $s$ and $x$,
\begin{equation}
T_0(x)-T_0(s)\le\frac{|x-s|}{v_s}<\frac{|x-s|}{v_b}.
\end{equation}
The route through the film from $s$ to $x$ thus arrives later than $T_0(x)$. The layer front leads, and this step uses $v_b<v_s$.

\subsection*{Removal time of a point in the film}

Take a point $(x,z)$ with $z>0$. Acid can start from any surface point $(s,0)$ at time $T_0(s)$ and travel to $(x,z)$ at speed $v_b$. A straight line is the shortest route, and it stays inside the film because the region $z>0$ is convex. The removal time is the smallest of all these arrival times:
\begin{equation}
T(x,z)=\min_s f(s),\qquad f(s)=T_0(s)+\frac{\rho(s)}{v_b},\qquad \rho(s)=\sqrt{(x-s)^2+z^2}.
\end{equation}
The minimum exists, since $f$ is continuous and grows without bound as $|s|\to\infty$. It is unique, since $T_0$ is convex and $\rho$ is strictly convex:
\begin{equation}
\frac{d^2\rho}{ds^2}=\frac{z^2}{\rho^3}>0 .
\end{equation}

Away from $s=0$ the slope of $f$ is
\begin{equation}
f'(s)=\begin{cases}\displaystyle-\frac{x-s}{v_b\,\rho}, & s<0,\\[8pt] \displaystyle\frac{1}{v_s}-\frac{x-s}{v_b\,\rho}, & s>0.\end{cases}
\end{equation}
Define an angle $\theta$ between zero and a right angle by
\begin{equation}
\sin\theta=\frac{v_b}{v_s}.
\end{equation}
At this stage $\theta$ is an abbreviation; its meaning as the wall angle has to be shown. There are three cases.

\textbf{Case 1: $x>z\tan\theta$.} For $s<0$ the slope is negative, so the minimum lies at positive $s$. Setting $f'(s)=0$ there gives
\begin{equation}
\frac{x-s}{\rho}=\frac{v_b}{v_s}=\sin\theta .
\end{equation}
The ratio on the left is the sine of the angle between the route and the $z$ axis. Hence $z=\rho\cos\theta$ and
\begin{equation}
s=x-z\tan\theta,\qquad \rho=\frac{z}{\cos\theta}.
\end{equation}
This $s$ is positive by the condition of the case. Insert it into $f$ and replace $1/v_s$ by $\sin\theta/v_b$:
\begin{align}
v_bT&=(x-z\tan\theta)\sin\theta+\frac{z}{\cos\theta}\\
&=x\sin\theta+z\,\frac{1-\sin^2\theta}{\cos\theta}\\
&=x\sin\theta+z\cos\theta .
\end{align}

\textbf{Case 2: $0\le x\le z\tan\theta$.} For $s<0$ we have $x-s>0$, so $f$ falls as $s$ rises towards zero. Just to the right of $s=0$ the slope is
\begin{equation}
f'(0^+)=\frac{1}{v_b}\left(\sin\theta-\frac{x}{\sqrt{x^2+z^2}}\right)\ge 0,
\end{equation}
because $x/z\le\tan\theta$. By convexity $f$ does not fall for any larger $s$. The minimum is at the mask edge, $s=0$, and
\begin{equation}
v_bT=\sqrt{x^2+z^2}.
\end{equation}

\textbf{Case 3: $x<0$.} The shortest route is vertical and starts from the open window at time zero. No other route has a smaller start time or a smaller length, so
\begin{equation}
v_bT=z .
\end{equation}

\subsection*{Shape of the wall}

Setting $T=t$ gives the etched profile. It has three joined parts:
\begin{equation}
\begin{aligned}
z&=v_bt, && x<0,\\
x^2+z^2&=(v_bt)^2, && 0\le x\le v_bt\sin\theta,\\
x\sin\theta+z\cos\theta&=v_bt, && v_bt\sin\theta\le x\le v_st .
\end{aligned}
\end{equation}
The first part is the flat floor, the second a circular arc about the mask edge, and the third a straight bevel. The bevel can be written as
\begin{equation}
z=(v_st-x)\tan\theta ,
\end{equation}
because $v_bt/\sin\theta=v_st$. It starts at the front of the damaged layer, $x=v_st$, and its slope has the magnitude $\tan\theta$. The bevel therefore makes the angle $\theta$ with the surface, and
\begin{equation}
\boxed{\;\sin\theta=\frac{v_b}{v_s}\;}
\end{equation}
is the bevel relation.

The arc and the bevel meet at $(v_bt\sin\theta,\;v_bt\cos\theta)$. The radius of the arc at that point has the direction $(\sin\theta,\cos\theta)$, which is the normal of the bevel. The two parts share a tangent, so the wall has no kink there.

\subsection*{Why the column argument gives a tangent}

At fixed $x$ the bevel equation gives the rate at which the depth grows:
\begin{equation}
\frac{\partial z}{\partial t}=v_s\tan\theta=\frac{v_b}{\cos\theta}.
\end{equation}
This exceeds $v_b$. The speed $v_b$ is the speed of the wall along its own normal, and a vertical line cuts the tilted wall obliquely. The column argument sets the vertical rate equal to $v_b$ and so loses the factor $1/\cos\theta$. With the factor restored,
\begin{equation}
\tan\theta=\frac{1}{v_s}\,\frac{v_b}{\cos\theta}
\quad\Longrightarrow\quad
\sin\theta=\frac{v_b}{v_s}.
\end{equation}
The tangent relation belongs to a film that etches straight down and not sideways.

\subsection*{When the whole wall is flat}

Let the undamaged film have thickness $h$ and lie on a substrate that does not etch. The strip $0<z<h$ is convex as well, so the straight routes used above stay inside the film and the removal times are unchanged.

The floor reaches the substrate at
\begin{equation}
t_c=\frac{h}{v_b}.
\end{equation}
At that moment the arc still occupies the depths from $h\cos\theta$ to $h$. The arc leaves the film when its junction with the bevel, at depth $v_bt\cos\theta$, reaches the substrate:
\begin{equation}
t_p=\frac{h}{v_b\cos\theta}.
\end{equation}
From $t_p$ on, the wall is flat from top to bottom. Its foot on the substrate and its horizontal width are
\begin{equation}
x_f=v_st-b,\qquad b=\frac{h}{\tan\theta}=h\sqrt{\frac{v_s^2}{v_b^2}-1}.
\end{equation}
The width $b$ does not depend on time: further etching moves the wall sideways at $v_s$ without changing its shape. Solving for the speed ratio gives $v_s/v_b=\sqrt{1+b^2/h^2}$, so a measured width and thickness fix the ratio within this model.

\subsection*{Finite thickness of the damaged layer}

Now let the layer have thickness $d$ and occupy $-d<z<0$, with the mask on its top face. The acid starts at the top face in the window. No path anywhere is faster than $v_s$, and a straight path inside the layer attains that speed. The time at which the boundary $z=0$ is reached is thus the shortest distance from the window opening divided by $v_s$:
\begin{equation}
\tau_d(s)=\begin{cases}d/v_s, & s\le 0,\\[2pt] \sqrt{s^2+d^2}/v_s, & s>0.\end{cases}
\end{equation}
Since $s\le\sqrt{s^2+d^2}\le s+d$ for $s>0$, this time obeys
\begin{equation}
T_0(s)\le\tau_d(s)\le T_0(s)+\frac{d}{v_s}.
\end{equation}
Adding $\rho/v_b$ and taking the minimum over $s$ preserves both inequalities. The removal time $T_d$ in the film therefore satisfies
\begin{equation}
T\le T_d\le T+\frac{d}{v_s}.
\end{equation}
In the bevel region $T$ rises with $x$ at the rate $1/v_s$. At a given depth there, the wall lags behind the thin-layer wall by a sideways distance between zero and $d$.

The tilt follows from the same minimisation. The function $\tau_d$ is convex and has a continuous slope, so the best starting point is the one stationary point. The route arrives along the wall normal, because at the minimum the gradient of $T_d$ is $(x-s,\,z)/(v_b\rho)$. For $s>0$ the local wall angle $\varphi$ obeys
\begin{equation}
\sin\varphi=\frac{x-s}{\rho}=v_b\,\frac{d\tau_d}{ds}=\frac{v_b}{v_s}\,\frac{s}{\sqrt{s^2+d^2}} .
\end{equation}
The wall is curved, with $\varphi<\theta$, and $\varphi\to\theta$ as $s/d\to\infty$. The wall point fed from $s$ lies at
\begin{equation}
x=s+z\tan\varphi,\qquad z=v_b\left[t-\tau_d(s)\right]\cos\varphi .
\end{equation}
As $s$ grows, both the bracket and $\cos\varphi$ decrease. Larger $s$ thus means smaller depth, and $\varphi$ rises steadily from the foot of the wall to its top. The foot is found by setting $z=h$; the top has $\tau_d(s)=t$, that is $s=\sqrt{v_s^2t^2-d^2}$.

\subsection*{Numerical illustration}

Take a model boron-implanted nitride film in hot phosphoric acid. The assumed etch speeds are $v_b=$ 0.08 nm/s for the undamaged nitride and $v_s=$ 0.2 nm/s for the damaged layer, whose assumed thickness is $d=$ 20 nm. The undamaged film below it is $h=$ 150 nm thick, and the etch lasts $t=$ 3600 s. The results belong to this model.

The speed ratio is $v_b/v_s=$ 0.400, and the bevel relation gives
\begin{equation}
\theta=\arcsin\frac{v_b}{v_s}=\text{23.58}^\circ .
\end{equation}
The column argument would give 21.80$^\circ$, which is too small.

In the thin-layer limit the floor clears at $t_c=$ 1875 s and the wall becomes flat throughout at $t_p=$ 2046 s. The chosen etch time is longer than both. The wall then has the width $b=$ 343.7 nm. Its top is at $v_st=$ 720.0 nm from the mask edge and its foot at $x_f=$ 376.3 nm.

With the finite layer thickness, the equation $z=h$ gives a foot fed from $s=$ 310.4 nm. The foot lies at $x=$ 375.7 nm, so it lags by 0.64 nm, which is within the bound $d$. The local angle runs from 23.53$^\circ$ at the foot to 23.57$^\circ$ at the top of the undamaged film. For this model, then, the wall angle is 23.6$^\circ$ in the thin-layer limit, and the finite layer lowers it by less than 0.1$^\circ$ anywhere on the wall in the undamaged film.